Migdal self-energy in a wide band: limits, scaling and the first-Matsubara rule

1. The equation and its conventions

An electron in a metal exchanges phonons with the lattice, and its self-energy Σ records the effect. In Migdal theory Σ depends on the electron propagator G, which in turn contains Σ. For a constant density of states in an infinitely wide band this loop closes by itself.

Energies and frequencies share one unit (ħ = 1), and T stands for the thermal energy k_B Θ at temperature Θ. Electrons have the Matsubara frequencies ω_n = (2n+1)πT and phonons have ν_l = 2πlT, with integer n and l. The premises are:

• Vertex corrections are left out, and the phonon spectrum is fixed.
• The coupling is averaged over the Fermi surface, so Σ does not depend on the band energy ε, measured from the Fermi level.
• The density of states is constant for −D < ε < D and zero elsewhere. The band is half filled, and a constant energy shift is absorbed in the chemical potential.

With G(ε, iω_m) = 1/[iω_m − ε − Σ(iω_m)], the equation reads

Σ(iω_n) = T Σ_m λ(n−m) ∫ dε G(ε, iω_m), ε from −D to D,

λ(l) = ∫ dω 2ω α²F(ω)/(ω² + ν_l²), ω from 0 to ∞.

Here Σ_m is a sum over all integers m, and α²F is the dimensionless coupling spectrum. The coupling constant is λ = λ(0). The spectrum is taken to have an upper cutoff and a finite λ, so λ(l) falls as 1/l² and its sum converges.

2. Why the infinite band closes the equation

Write iω_m − Σ(iω_m) = s + iy. Causality gives Im Σ(iω_m) the sign opposite to ω_m, so y has the sign of ω_m. The energy integral has two parts:

Imaginary part: −arctan[(D+s)/y] − arctan[(D−s)/y].
Real part: ½ ln{[(D+s)² + y²]/[(D−s)² + y²]}.

For D → ∞ the first tends to −π sgn(ω_m) and the second to zero. The values of s and |y| have dropped out. Therefore

Σ(iω_n) = −iπT Σ_m λ(n−m) sgn(ω_m).

A bare propagator and a self-consistent one give the same Σ. Terms of opposite sign cancel in pairs, which leaves for n ≥ 0

Σ(iω_n) = −iπT [λ + 2 Σ_{l=1..n} λ(l)].

At n = 0 the remaining sum is empty:

Σ(iπT) = −iπTλ.

This is the first-Matsubara rule. It holds at every temperature and for every spectrum α²F that meets the premises.

3. Dimensional analysis

Take one phonon energy Ω, an Einstein spectrum, for which λ(l) = λΩ²/(Ω² + ν_l²). The inputs are then the energies T, Ω and D and the pure numbers λ and n. Hence

−Im Σ(iω_n) = πT S(n, λ, Ω/T, D/T).

In the infinite band D/T disappears and S is proportional to λ. At n = 0 the ratio Ω/T disappears too, and S = λ.

For a numerical case, consider a model metal line at 300 K with assumed parameters λ = 0.8, Ω = 30 meV and half-bandwidth D = 2 eV. All numbers below belong to this model.

4. Frequency: small and large ω/Ω

As T → 0 the Matsubara sum becomes an integral. For ω > 0 in the infinite band,

−Im Σ(iω) = λΩ arctan(ω/Ω).

Small ω/Ω: λω[1 − ω²/(3Ω²)].
Large ω/Ω: λΩ[π/2 − Ω/ω].

The leading forms λω and πλΩ/2 meet at ω = πΩ/2, which is 47.1 meV for the model line.

At small but finite T, the sum is a midpoint rule with step 2πT whose outer cell edges lie at ±ω_n. The Euler–Maclaurin correction gives

−Im Σ(iω_n) ≈ λΩ arctan(ω_n/Ω) + (π²T²/3) λΩ²ω_n/(Ω² + ω_n²)².

At ω_n = πT the first term contributes a cubic correction −λ(πT)³/(3Ω²), and the second contributes the same amount with a plus sign. They cancel, as the first-Matsubara rule requires.

5. Temperature: small and large T/Ω

For n → ∞ the infinite-band self-energy reaches a plateau:

P = −Im Σ(i∞) = (π/2)λΩ coth(½Ω/T).

Small T/Ω: P ≈ (π/2)λΩ[1 + 2 exp(−Ω/T)].
Large T/Ω: P ≈ πλT[1 + Ω²/(12T²)].

The leading forms meet at T = Ω/2, or Θ = 174 K for the model. At high T and any fixed n ≥ 0,

−Im Σ(iω_n) ≈ πλT[1 + (Ω²/(2π²T²)) Σ_{l=1..n} 1/l²].

The leading term does not depend on n. In this limit the phonons act like static disorder.

The value at iπT must not be read as the damping at the Fermi level. That damping is γ = −Im Σ(0 + i0), on the real axis. Since the infinite-band integral does not depend on Σ, the bare propagator may be used for the continuation. The frequency sum, with the symmetry of the band, gives for y > 0

−Im Σ(iy) = λΩ ∫ du [y/(y² + u²)] [n_B(Ω) + f(u+Ω)], u from −∞ to ∞,

where n_B and f are the Bose and Fermi functions. As y → 0 the first bracket becomes πδ(u), and n_B(Ω) + f(Ω) = 1/sinh(Ω/T). So

γ = πλΩ/sinh(Ω/T).

Small T/Ω: γ ≈ 2πλΩ exp(−Ω/T){1 + [exp(−Ω/T)]²}.
Large T/Ω: γ ≈ πλT[1 − Ω²/(6T²)].

The same integral at y = πT returns πλT. Thus, on cooling, γ vanishes exponentially while the first Matsubara value falls linearly.

6. Bandwidth: the leading finite-band correction

For finite D the half-filled band makes Σ imaginary. Define ω̃_m = ω_m − Im Σ(iω_m) and, for m ≥ 0, A_m = (2/π) arctan(D/ω̃_m). The energy integral is then −iπA_m, and pairing positive with negative frequencies gives

−Im Σ(iω_n) = πT Σ_{m≥0} [λ(n−m) − λ(n+m+1)] A_m, n ≥ 0.

Every weight in brackets is positive, because λ(l) decreases with |l|. At n = 0 and A_m = 1 the sum telescopes to λ. Define the relative deficit d by −Im Σ(iπT) = πλT(1 − d). Then

d = (1/λ) Σ_{m≥0} [λ(m) − λ(m+1)] (2/π) arctan(ω̃_m/D).

As D → ∞, replace the arctangent by its argument and ω̃_m by its infinite-band value, for which ω̃_m − ω̃_{m−1} = 2πT[1 + λ(m)]. Summation by parts yields

d ≈ (2/λ)(T/D) Σ_l [λ(l) + λ(l)²], over all integers l.

The squared term comes from Σ inside G. Self-consistency, immaterial in the infinite band, therefore enters at first order in 1/D. For the Einstein spectrum, with x = ½Ω/T,

d ≈ 2(T/D){(1 + λ/2) x coth x + (λ/2) x²/sinh² x}.

Small T/Ω: d ≈ (Ω/D)(1 + λ/2) + [λΩ²/(DT)] exp(−Ω/T).
Large T/Ω: d ≈ 2(T/D)[1 + λ + Ω²/(12T²)].

The two leading forms meet at T = Ω(1 + λ/2)/[2(1 + λ)], or Θ = 135 K for the model. Setting d = 1 in them gives the scales D = Ω(1 + λ/2) at low T and D = 2(1 + λ)T at high T, which mark where the expansion in 1/D has lost its small parameter.

7. Coupling strength: small and large λ

In the infinite band Σ is linear in λ, so no power of λ beyond the first appears. Define Z_0 = ω̃_0/ω_0. The rule gives Z_0 = 1 + λ, and the bare and phonon parts are equal at λ = 1. In the leading forms of the finite-band deficit, the part with λ is λ/2 times the part without it at low T, and λ times that part at high T.

For large λ at finite D, consider the classical limit Ω/T → 0, taken first. Then λ(l) vanishes for l ≠ 0 and each frequency decouples. For n ≥ 0,

ω̃_n = ω_n + 2λT arctan(D/ω̃_n).

When ω̃_n is much larger than D, the arctangent becomes D/ω̃_n and the equation is quadratic:

−Im Σ(iω_n) ≈ ½[√(ω_n² + 8λTD) − ω_n].

Small λTD/ω_n²: (2λTD/ω_n)[1 − 2λTD/ω_n²].
Large λTD/ω_n²: √(2λTD) − ω_n/2.

The first form also describes D → 0 at fixed λ and T. The linear growth πλT of the wide band and the square root √(2λTD) meet at λ = (2/π²)(D/T). These are limits of the Migdal equation itself under the stated premises.

8. Numbers for the model metal line

Each line lists the first Matsubara value πλT, the Fermi-level damping γ and the leading deficit d.

At 77 K: πλT = 16.7 meV; γ = 1.64 meV; d = 2.21 percent.
At 300 K: πλT = 65.0 meV; γ = 52.4 meV; d = 4.94 percent.
At 600 K: πλT = 130 meV; γ = 123 meV; d = 9.45 percent.

At 300 K the self-consistent deficit can also be bracketed without expanding in 1/D. Since 0 < A_m < 1, ω̃_m lies between ω_m and its infinite-band value

ω_m + πTλ[1 + 2 Σ_{l=1..m} a²/(a² + l²)], a = Ω/(2πT).

The finite sum equals a Im[ψ(m+1−ia) − ψ(1−ia)], with ψ the digamma function. At large m the sum in the upper limit is extended to infinity, which turns the bracket into x coth x and keeps it an upper limit. Because the arctangent increases with its argument, inserting the two limits for ω̃_m into the formula for d gives a lower and an upper bound: 2.85 and 4.91 percent. The upper bound keeps the first-order term in 1/D, including the λ² part. The lower bound omits that part.

With the other parameters held fixed, the leading deficit at 300 K equals 1 percent at D = 9.88 eV. This gives a design check for a calculation: evaluate d from T, Ω, λ and D, compare it with the error allowed in Σ(iπT), and keep the finite-band arctangent if d is larger.